**Threefold level of a half-filled Hubbard bond with spin-orbit hopping**

The program tests that a two-site bond with hopping matrix t exp(iθ n·σ) and on-site repulsion U has a spectrum independent of θ and n, with a threefold level above the ground state. Here t is the hopping strength, θ the spin-orbit angle, n a unit vector, J the exchange gap, D = J sin 2θ the Dzyaloshinskii-Moriya coefficient and Γ = J(1 − cos 2θ) the symmetric anisotropy. For 12 random bonds it asserts that the diagonalized spectrum and the projected spin Hamiltonian agree with the formulas; the largest errors are about 2 × 10⁻¹⁵ eV. It also asserts the singlet weight sin²θ in the threefold level, the false splitting J sin²θ when Γ is dropped, and the one-particle levels of a four-site ring. For t = 0.30 eV, U = 6.0 eV and θ = 0.05 the output gives J = 59.4 meV, D = 5.93 meV, Γ = 0.297 meV and a false splitting of 148 μeV. Among the neglected effects, a direct exchange of 5 meV splits the level by 13.6 μeV, magnetic dipoles with g = 2 at 0.38 nm by 5.9 μeV, and a second d orbital by 27 μeV for a Hund coupling of 0.8 eV and a repulsion between unlike orbitals lowered to U − 1.6 eV. The last value depends strongly on the chosen two-orbital parameters. Setting the Hund coupling to zero in the program also makes the repulsion between unlike orbitals equal to U, and with both changes the two-orbital splitting is below 0.001 μeV; the program asserts that it vanishes when hopping between the excited doublets is also removed.

## Check in Python

```python
"""
Result under test: a half-filled Hubbard bond with hopping matrix
    M = t exp(i theta n.sigma),   H = -(c1^dag M c2 + h.c.) + U (double occupancy)
has a spectrum independent of theta and n, with an exactly threefold level, and
    H_eff = J [cos(2 theta) S1.S2 + sin(2 theta) n.(S1 x S2)
               + (1 - cos(2 theta)) (n.S1)(n.S2) - 1/4],
    J = (sqrt(U^2 + 16 t^2) - U)/2.
Symbols: t hopping, U on-site repulsion, theta spin-orbit angle, n unit vector,
S1, S2 original site spins, D = J sin(2 theta), Gamma = J (1 - cos(2 theta)).
Energies are in eV inside the program. Effects outside the model are sized too.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def pair_operators(modes):
    """E[p, q] = c_p^dag c_q restricted to the two-particle states."""
    lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    ann = []
    for j in range(modes):
        op = np.eye(1)
        for k in range(modes):
            op = np.kron(op, parity if k < j else lower if k == j else np.eye(2))
        ann.append(op)
    number = sum(np.diag(a.T @ a) for a in ann)
    keep = np.where(np.abs(number - 2) < 0.5)[0]
    return np.array([[(a.T @ b)[np.ix_(keep, keep)] for b in ann] for a in ann])


E4 = pair_operators(4)      # modes: site 1 up, down, site 2 up, down
SPIN = np.array([[0.5 * sum(PAULI[k][s, r] * E4[2 * i + s, 2 * i + r]
                            for s in range(2) for r in range(2))
                  for k in range(3)] for i in range(2)])
SS = np.array([[SPIN[0, a] @ SPIN[1, b] for b in range(3)] for a in range(3)])
HEIS = SS[0, 0] + SS[1, 1] + SS[2, 2]
N1, N2 = E4[0, 0] + E4[1, 1], E4[2, 2] + E4[3, 3]
SINGLE = np.where(np.abs(np.diag(N1) - 1) < 0.5)[0]


def bond(hop_matrix, repulsion):
    hop = -sum(hop_matrix[s, r] * E4[s, 2 + r] for s in range(2) for r in range(2))
    return (hop + hop.conj().T
            + repulsion * (E4[0, 0] @ E4[1, 1] + E4[2, 2] @ E4[3, 3]))


def upper_spread(ham):
    """Width of the three levels above the ground state."""
    return np.ptp(np.linalg.eigvalsh(ham)[1:4])


def exchange_gap(hop, repulsion):
    return (np.sqrt(repulsion**2 + 16 * hop**2) - repulsion) / 2


def on_singles(op):
    return op[np.ix_(SINGLE, SINGLE)]


def effective_spin_hamiltonian(ham):
    """Low four levels mapped to singly occupied states, symmetric orthonormalization."""
    energy, vec = np.linalg.eigh(ham)
    left, _, right = np.linalg.svd(vec[SINGLE, :4])
    frame = left @ right
    return frame @ np.diag(energy[:4]) @ frame.conj().T


# --- general time-reversal-invariant hopping, arbitrary axes and strengths ---
rng = np.random.default_rng(7)
worst_spectrum = worst_tensor = 0.0
for trial in range(12):
    scalar, vector = rng.normal(), rng.normal(size=3)
    M = scalar * np.eye(2) + 1j * np.einsum('k,kab->ab', vector, PAULI)
    assert np.allclose(PAULI[1] @ M.conj() @ PAULI[1], M)     # time reversal
    hop = np.sqrt(scalar**2 + vector @ vector)
    angle = np.arctan2(np.linalg.norm(vector), scalar)
    n = vector / np.linalg.norm(vector)
    n_sigma = np.einsum('k,kab->ab', n, PAULI)
    g1, g2 = expm(0.5j * angle * n_sigma), expm(-0.5j * angle * n_sigma)
    assert np.allclose(g1.conj().T @ M @ g2, hop * np.eye(2))  # phase removed
    rep = rng.uniform(2, 12)
    ham = bond(M, rep)
    J = exchange_gap(hop, rep)
    levels = np.sort([-J, 0, 0, 0, rep, rep + J])
    worst_spectrum = max(worst_spectrum,
                         np.abs(np.linalg.eigvalsh(ham) - levels).max())
    heff = effective_spin_hamiltonian(ham)
    cross = np.array([[0, n[2], -n[1]], [-n[2], 0, n[0]], [n[1], -n[0], 0]])
    tensor = J * (np.cos(2 * angle) * np.eye(3) + np.sin(2 * angle) * cross
                  + (1 - np.cos(2 * angle)) * np.outer(n, n))
    formula = on_singles(np.einsum('ab,abij->ij', tensor, SS)) - J / 4 * np.eye(4)
    worst_tensor = max(worst_tensor, np.abs(heff - formula).max())
    # unequal site energies and intersite density repulsion keep the degeneracy
    assert upper_spread(ham + 0.3 * N1 @ N2 + 0.2 * (N1 - N2)) < 1e-10
    gap = np.diff(np.linalg.eigvalsh(ham + 0.3 * N1 @ N2)[:2])[0]
    assert abs(gap - exchange_gap(hop, rep - 0.3)) < 1e-10
assert worst_spectrum < 1e-10 and worst_tensor < 1e-10

# --- worked example: Cu(2+) pair, rough typical values, n along z ---
t, U, theta = 0.30, 6.0, 0.05
M = t * expm(1j * theta * PAULI[2])
H = bond(M, U)
energy, vec = np.linalg.eigh(H)
J = energy[1] - energy[0]
assert abs(J - exchange_gap(t, U)) < 1e-12
J_second = 4 * t**2 / U
heff = effective_spin_hamiltonian(H)
exch = np.array([[4 * np.trace(heff @ on_singles(SS[a, b])).real
                  for b in range(3)] for a in range(3)])
J_iso = exch[0, 0]
D = (exch[0, 1] - exch[1, 0]) / 2
Gamma = exch[2, 2] - exch[0, 0]
double_weight = 1 - np.sum(np.abs(vec[SINGLE, 0])**2)

upper = vec[:, 1:4]
singlet_weight = np.trace(upper.conj().T @ (np.eye(6) / 4 - HEIS) @ upper).real
assert abs(singlet_weight - np.sin(theta)**2) < 1e-10

# keep the antisymmetric term but drop the symmetric anisotropy
truncated = on_singles(J_iso * HEIS + D * (SS[0, 1] - SS[1, 0]))
false_split = upper_spread(truncated)
assert abs(false_split - J * np.sin(theta)**2) < 1e-10
assert abs(false_split / (D**2 / (4 * J)) - 1) < 0.01   # relative error of order theta^2

# --- closed ring against open chain: one particle on four sites ---
shift = np.diag(np.ones(3), 1)
closed = shift.copy()
closed[3, 0] = 1


def chain_levels(connect, angle):
    h = -t * np.kron(connect, expm(1j * angle * PAULI[2]))
    return np.linalg.eigvalsh(h + h.conj().T)


assert np.allclose(chain_levels(shift, theta), chain_levels(shift, 0), atol=1e-12)
ring = np.sort([-2 * t * np.cos(np.pi * m / 2 + s * theta)
                for m in range(4) for s in (1, -1)])
assert np.allclose(chain_levels(closed, theta), ring, atol=1e-12)
ring_shift = np.abs(chain_levels(closed, theta) - chain_levels(closed, 0)).max()
assert ring_shift > 1e-3

# --- neglected effects: direct exchange, dipoles, magnetic field, temperature ---
K = 0.005
direct_split = upper_spread(H - K * HEIS)
direct_formula = (abs(J * np.exp(2j * theta) - K) - (J - K)) / 2
assert abs(direct_split / direct_formula - 1) < 0.01    # charge admixture is neglected

g_factor, distance_nm, field = 2.0, 0.38, 0.1
mu_b = const.physical_constants['Bohr magneton'][0]
dipole = (const.mu_0 / (4 * np.pi) * (g_factor * mu_b)**2
          / (distance_nm * 1e-9)**3 / const.e)
dipole_split = upper_spread(H + dipole * (HEIS - 3 * SS[0, 0]))  # bond along x
assert abs(dipole_split / (1.5 * dipole) - 1) < 0.02    # corrections of order theta^2
zeeman = g_factor * mu_b * field / const.e
field_split = upper_spread(H + zeeman * (SPIN[0, 2] + SPIN[1, 2]))
assert abs(field_split - 2 * zeeman) < 1e-10
temperature = 300.0
kT = const.k * temperature / const.e
boltz = np.exp(-(energy - energy[0]) / kT)
upper_population = boltz[1:4].sum() / boltz.sum()

# --- neglected effect: a second d orbital with spin-orbit and Hund coupling ---
E8 = pair_operators(8)      # mode = 4*site + 2*orbital + spin


def kanamori(E, start, repulsion, hund):
    """Rotationally invariant interaction of two orbitals on one site."""
    inter = repulsion - 2 * hund
    up, dn = (start, start + 2), (start + 1, start + 3)
    out = (inter - hund) * (E[up[0], up[0]] @ E[up[1], up[1]]
                            + E[dn[0], dn[0]] @ E[dn[1], dn[1]])
    for m in range(2):
        k = 1 - m
        out = out + repulsion * E[up[m], up[m]] @ E[dn[m], dn[m]]
        out = out + inter * E[up[m], up[m]] @ E[dn[k], dn[k]]
        out = out - hund * E[up[m], dn[m]] @ E[dn[k], up[k]]
        out = out + hund * E[up[m], up[k]] @ E[dn[m], dn[k]]
    return out


crystal, soc, t_bb, hund_coupling = 1.6, 0.10, 0.10, 0.8
atom = np.linalg.eigvalsh(kanamori(E4, 0, U, hund_coupling))
assert np.allclose(atom, [U - 3 * hund_coupling] * 3 + [U - hund_coupling] * 2
                   + [U + hund_coupling])
# xy and x2-y2 orbitals: |<Lz>| = 2 and spin 1/2 give an on-site element equal to soc
site_up = np.array([[0, -1j * soc], [1j * soc, crystal]])
mix = 0.5 * np.arctan(2 * soc / crystal)
t_aa = (t * np.cos(theta) - np.sin(mix)**2 * t_bb) / np.cos(mix)**2
t_ab = -t * np.sin(theta) / np.sin(2 * mix)
T_real = np.array([[t_aa, t_ab], [-t_ab, t_bb]])
_, doublets = np.linalg.eigh(site_up)
T_doublet = doublets.conj().T @ T_real @ doublets
assert abs(T_doublet[0, 0] - t * np.exp(1j * theta)) < 1e-12


def two_orbital(hund, excited_hopping=True):
    hop = T_doublet.copy()
    if not excited_hopping:
        hop[1, 1] = 0
    hop_up = doublets @ hop @ doublets.conj().T
    ham = kanamori(E8, 0, U, hund) + kanamori(E8, 4, U, hund) + 0j
    for s in range(2):
        local = site_up if s == 0 else site_up.conj()
        trans = hop_up if s == 0 else hop_up.conj()
        for m in range(2):
            for k in range(2):
                for i in (0, 4):
                    ham += local[m, k] * E8[i + 2 * m + s, i + 2 * k + s]
                move = -trans[m, k] * E8[2 * m + s, 4 + 2 * k + s]
                ham += move + move.conj().T
    return ham


split_none = upper_spread(two_orbital(0.0, False))
split_hund_only = upper_spread(two_orbital(hund_coupling, False))
split_loop_only = upper_spread(two_orbital(0.0))
full = two_orbital(hund_coupling)
split_full = upper_spread(full)
full_levels = np.linalg.eigvalsh(full)
full_gap = full_levels[1:4].mean() - full_levels[0]
assert split_none < 1e-11
assert split_hund_only > 1e-9

# --- printed numbers ---
print(f"largest spectrum error, 12 random bonds: {worst_spectrum:.1e} eV")
print(f"largest spin-Hamiltonian error, 12 random bonds: {worst_tensor:.1e} eV")
print(f"input hopping t: {t:.2f} eV")
print(f"input repulsion U: {U:.1f} eV")
print(f"input spin-orbit angle theta: {theta:.3f} rad")
print(f"second-order exchange 4t^2/U: {J_second*1e3:.3f} meV")
print(f"exact exchange gap J: {J*1e3:.3f} meV")
print(f"isotropic part J cos(2 theta): {J_iso*1e3:.3f} meV")
print(f"Dzyaloshinskii-Moriya D: {D*1e3:.3f} meV")
print(f"symmetric anisotropy Gamma: {Gamma*1e3:.4f} meV")
print(f"ratio D/J: {D/J:.4f}")
print(f"double-occupancy weight in ground state: {double_weight:.5f}")
print(f"threefold-level width, full bond: {upper_spread(H)*1e6:.1e} microeV")
print(f"original singlet weight in threefold level: {singlet_weight:.6f}")
print(f"false splitting if Gamma is dropped: {false_split*1e6:.2f} microeV")
print(f"estimate D^2/(4J): {D**2/(4*J)*1e6:.2f} microeV")
print(f"largest level shift by theta, closed 4-site ring: {ring_shift*1e3:.2f} meV")
print(f"input direct exchange K: {K*1e3:.1f} meV")
print(f"splitting by direct exchange: {direct_split*1e6:.2f} microeV")
print(f"direct-exchange formula: {direct_formula*1e6:.2f} microeV")
print(f"input ion distance: {distance_nm:.2f} nm")
print(f"splitting by magnetic dipoles: {dipole_split*1e6:.2f} microeV")
print(f"input magnetic field: {field:.1f} T, g factor {g_factor:.1f}")
print(f"full width of threefold level in the field: {field_split*1e6:.2f} microeV")
print(f"input temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT*1e3:.2f} meV")
print(f"thermal population of threefold level: {upper_population:.3f}")
print(f"second orbital, crystal-field energy: {crystal:.1f} eV")
print(f"second orbital, spin-orbit element: {soc:.2f} eV")
print(f"second orbital, Hund coupling: {hund_coupling:.1f} eV")
print(f"second orbital, hopping aa: {t_aa:.4f} eV")
print(f"second orbital, hopping ab (ba opposite): {t_ab:.4f} eV")
print(f"second orbital, hopping bb: {t_bb:.2f} eV")
print(f"two-orbital exchange gap (mean of three): {full_gap*1e3:.3f} meV")
print(f"two-orbital splitting, no Hund and all on-site repulsions U, no excited hopping: {split_none*1e6:.1e} microeV")
print(f"two-orbital splitting, Hund, no excited hopping: {split_hund_only*1e6:.3f} microeV")
print(f"two-orbital splitting, no Hund and all on-site repulsions U, excited hopping: {split_loop_only*1e6:.3f} microeV")
print(f"two-orbital splitting, Hund and excited hopping: {split_full*1e6:.3f} microeV")
print("all tests passed")
```

Printed output:

```
largest spectrum error, 12 random bonds: 1.8e-15 eV
largest spin-Hamiltonian error, 12 random bonds: 1.7e-15 eV
input hopping t: 0.30 eV
input repulsion U: 6.0 eV
input spin-orbit angle theta: 0.050 rad
second-order exchange 4t^2/U: 60.000 meV
exact exchange gap J: 59.412 meV
isotropic part J cos(2 theta): 59.115 meV
Dzyaloshinskii-Moriya D: 5.931 meV
symmetric anisotropy Gamma: 0.2968 meV
ratio D/J: 0.0998
double-occupancy weight in ground state: 0.00971
threefold-level width, full bond: 2.6e-28 microeV
original singlet weight in threefold level: 0.002498
false splitting if Gamma is dropped: 148.41 microeV
estimate D^2/(4J): 148.03 microeV
largest level shift by theta, closed 4-site ring: 29.99 meV
input direct exchange K: 5.0 meV
splitting by direct exchange: 13.62 microeV
direct-exchange formula: 13.63 microeV
input ion distance: 0.38 nm
splitting by magnetic dipoles: 5.87 microeV
input magnetic field: 0.1 T, g factor 2.0
full width of threefold level in the field: 23.15 microeV
input temperature: 300 K
thermal energy kT: 25.85 meV
thermal population of threefold level: 0.232
second orbital, crystal-field energy: 1.6 eV
second orbital, spin-orbit element: 0.10 eV
second orbital, Hund coupling: 0.8 eV
second orbital, hopping aa: 0.3004 eV
second orbital, hopping ab (ba opposite): -0.1209 eV
second orbital, hopping bb: 0.10 eV
two-orbital exchange gap (mean of three): 58.998 meV
two-orbital splitting, no Hund and all on-site repulsions U, no excited hopping: 1.8e-09 microeV
two-orbital splitting, Hund, no excited hopping: 27.204 microeV
two-orbital splitting, no Hund and all on-site repulsions U, excited hopping: 0.000 microeV
two-orbital splitting, Hund and excited hopping: 27.037 microeV
all tests passed
```
